\section*{Schrödinger–Poisson iteration for a heterojunction: predictor-corrector against simple mixing}

\section{One electron sheet between two planes}

Electrons at a heterojunction sit in a potential well whose shape depends on their own charge. The smallest version of the problem has one thin sheet of electrons, parallel to two conducting planes of fixed potential. Energies are in eV, lengths in nm, and the Fermi level is zero.

Let $U$ be the rise of electron energy at the sheet caused by its own $n$ electrons per area. The potentials of the planes stay fixed, so this rise falls linearly from $U$ to zero on each side. Let $s_1,s_2$ be thickness divided by relative permittivity on the two sides. Gauss's law equates the two fluxes to the sheet charge:
\begin{equation}
\frac{U}{s_1}+\frac{U}{s_2}=Qn,\qquad Q=\frac{e^2}{\varepsilon_0},
\qquad U=QGn,\quad G=\frac{s_1s_2}{s_1+s_2}.
\end{equation}
In these units $Q=18.095$ eV\,nm. If the sheet has one level $E$ with free motion in the plane, then at zero temperature $n=-gE$ for $E<0$ and $n=0$ otherwise, where $g$ is the two-dimensional density of states. With $E_0<0$ the level of the empty device,
\begin{equation}
E=E_0+QGn=E_0-\lambda E,\qquad \lambda=QgG,\qquad E^*=\frac{E_0}{1+\lambda}.
\end{equation}

Take $E_0=-1$ and $\lambda=9$, so that $E^*=-0.1$. Repeated substitution from $E=0$ gives $-1$, then $-1+9=8$. At $8$ the level is empty, so the next value is $-1$ again, and the iteration cycles for ever. Mixing takes only a fraction $\alpha$ of each change:
\begin{equation}
E_{\rm new}=(1-\alpha)E+\alpha(E_0-\lambda E).
\end{equation}
Subtracting the same equation written for $E^*$ shows that, while the level stays occupied, the error is multiplied by $1-\alpha(1+\lambda)$. With $\alpha=0.15$ the factor is $-0.5$, and the values are $0,-0.15,-0.075,\dots$ Convergence needs $\alpha<2/(1+\lambda)=0.2$.

The instability has a plain cause: the density is computed as if it could not react to the potential it produces. The cure is to let it react. When the energy at the sheet changes from $u$ to $v$, the level moves by $v-u$. Solving Poisson's equation with the density $N(E+v-u)$, where $N$ is the filling law, reaches $E^*$ in one step for any $\lambda$.

\section{Two nodes: what the prediction misses}

A real wave function also changes shape. Two grid nodes suffice to show this. Let the Hamiltonian have diagonal elements $c$ and off-diagonal elements $-t$, with $t>0$. Its states are
\[
\psi_1=\tfrac1{\sqrt2}(1,1),\quad E_1=c-t;\qquad
\psi_2=\tfrac1{\sqrt2}(1,-1),\quad E_2=c+t .
\]
Put the Fermi level a fraction $x$ of the way from $E_1$ to $E_2$, so that $0<x<1$ and $N_1=-gE_1=2gtx$.

Add a small tilt $(a,-a)$. Its matrix element between the states is $a$. To first order the levels stay put, and $\psi_1$ gains $\psi_2\,a/(E_1-E_2)=-\psi_2\,a/2t$. The density at the first node is therefore $\tfrac12N_1(1-a/2t)^2$, and its first-order change is
\begin{equation}
\delta n_1=-\frac{N_1a}{2t}=-gxa .
\end{equation}
The predictor keeps the shape and moves the level locally by $a$. It gives $-\tfrac12ga$, because half the state lies on each node. It is too strong for $x<\tfrac12$ and too weak for $x>\tfrac12$.

Suppose the present potential has the error $(a,-a)$ and the next one $(a',-a')$. By symmetry the Poisson operator multiplies such a tilt by some $\kappa>0$. The new density error is the true response to $a$ plus the predicted response to $a'-a$:
\begin{equation}
\kappa a'=Q\left[-gxa-\tfrac12g(a'-a)\right]
\quad\Longrightarrow\quad
a'=\frac{Qg(\frac12-x)}{\kappa+\frac12Qg}\,a .
\end{equation}
The numerator is smaller than $\frac12Qg$ in magnitude, so the error shrinks for every $x$, $g$ and $\kappa$. This property survives in the full problem.

\section{The heterojunction equations}

Let $z$ run across the layers. The electrostatic electron energy is $u=-e\phi$, and the band edge is $u+W$, where $W$ is the conduction-band offset in the barrier. For a positive interface sheet $\sigma$, Gauss's law $(\varepsilon_0\varepsilon\phi')'=-e(\sigma-n)$ becomes, after multiplication by $e/\varepsilon_0$,
\begin{align}
-\frac{\hbar^2}{2}\left(\frac{\psi_k'}{m}\right)'+(u+W)\psi_k&=E_k\psi_k,\\
-(\varepsilon u')'&=Q(n-\sigma).
\end{align}
Both outer planes hold $u$ fixed and have $\psi=0$. On a grid of spacing $h$, masses and permittivities belong to the intervals. With $p=\hbar^2/2m$ the equations at node $i$ are
\begin{align}
\frac{p_{i-\frac12}(\psi_i-\psi_{i-1})+p_{i+\frac12}(\psi_i-\psi_{i+1})}{h^2}+(u_i+W_i)\psi_i&=E\psi_i,\\
\frac{\varepsilon_{i-\frac12}(u_i-u_{i-1})+\varepsilon_{i+\frac12}(u_i-u_{i+1})}{h}&=Q(n_i-\sigma_i).
\end{align}
Here $n_i$ and $\sigma_i$ are charges per area assigned to the node, and $\sum_i\psi_{k,i}^2=1$. The interface is a node, where $W$ takes half its step. Moving the boundary values and $\sigma$ into a vector $b$ gives $Au=b+Qn[u]$, with $A$ symmetric and positive definite.

All subbands are assumed parabolic with the same in-plane mass $m_\parallel$. Counting two spins gives $g=m_\parallel/\pi\hbar^2$ and
\begin{equation}
N(E)=g\int_0^\infty\frac{d\epsilon}{1+e^{(E+\epsilon)/kT}}
=gkT\ln(1+e^{-E/kT}),\qquad n_i=\sum_kN(E_k)\psi_{k,i}^2 .
\end{equation}
Hence $-N'(E)=gf(E)$, with $f$ the Fermi function. Since $f$ decreases, $N$ is convex.

\section{The exact response, and mixing}

Let $v$ be a small change of $u$, with matrix elements $v_{kl}=\sum_i\psi_{k,i}v_i\psi_{l,i}$. Perturbation theory gives $\delta E_k=v_{kk}$ and $\delta\psi_k=\sum_{l\ne k}\psi_lv_{lk}/(E_k-E_l)$. Thus
\begin{align}
\delta n&=\sum_kN_k'v_{kk}\psi_k^2+2\sum_{k\ne l}\frac{N_k}{E_k-E_l}v_{kl}\psi_k\psi_l\notag\\
&=\sum_kN_k'v_{kk}\psi_k^2+\sum_{k\ne l}\frac{N_k-N_l}{E_k-E_l}v_{kl}\psi_k\psi_l .
\end{align}
The second line averages the double sum with its copy in which $k$ and $l$ are exchanged. Define $\chi$ by $\delta n=-\chi v$. Because $N_k-N_l=\int_{E_k}^{E_l}gf\,dE$,
\begin{equation}
v^T\chi v=\sum_{kl}g\bar f_{kl}\,v_{kl}^2\ \ge0,
\label{chi}
\end{equation}
where $\bar f_{kl}$ is the mean of $f$ between the two levels, and $\bar f_{kk}=f_k$.

This settles uniqueness. The residual $F(u)=Au-b-Qn[u]$ has derivative $A+Q\chi$. Integrating along the line between two potentials with difference $w$ gives $w^T\Delta F\ge w^TAw>0$, so $F$ cannot vanish at both. A solution exists because the same inequality makes $u^TF(u)$ positive on a large enough sphere, and a continuous map with that property has a zero inside.

Mixing is $u_{\rm new}=(1-\alpha)u+\alpha A^{-1}(b+Qn[u])$. Its small errors obey
\begin{equation}
\delta u_{\rm new}=\left[1-\alpha(1+A^{-1}Q\chi)\right]\delta u .
\end{equation}
The eigenvalues $\lambda$ of $A^{-1}Q\chi$ are real and non-negative, since $A$ is positive definite and $\chi\ge0$. Errors decay if $0<\alpha<2/(1+\lambda_{\max})$ and some grow above that value. Unlike the single sheet, the full problem also has modes with $\lambda\approx0$, to which the electrons hardly respond. Their errors are multiplied by $1-\alpha$ per step. The worst factor is least when the two extremes match, $1-\alpha=\alpha(1+\lambda_{\max})-1$:
\begin{equation}
\alpha_{\rm best}=\frac{2}{2+\lambda_{\max}},\qquad
\text{factor}=\frac{\lambda_{\max}}{2+\lambda_{\max}} .
\end{equation}

\section{The predictor-corrector method}

The general algorithm is as follows.
\begin{enumerate}
\item Solve the Schrödinger equation in the present $u$ for $E_k,\psi_k$.
\item Find the $v$ that satisfies $Av=b+Q\tilde n(v)$, with
\begin{equation}
\tilde n_i(v)=\sum_kN(E_k+v_i-u_i)\,\psi_{k,i}^2 .
\end{equation}
\item Replace $u$ by $v$ and return to step 1, until the change is below the required error.
\end{enumerate}

Step 2 is solved by Newton's method. Let $\tilde F=Av-b-Q\tilde n$ and let $J=A+Q\tilde D$ be its derivative, where $\tilde D_i=\sum_kgf(E_k+v_i-u_i)\psi_{k,i}^2$. Each component of $\tilde F$ is concave because $N$ is convex. Concavity puts $\tilde F$ below its tangent, and a Newton step makes the tangent vanish, so $\tilde F\le0$ after the first step. The matrix $J$ has non-positive off-diagonal elements and is positive definite, so $J^{-1}$ has no negative elements. Every later step $-J^{-1}\tilde F$ is then non-negative. The tangent inequality taken at the root $v^*$ gives $v^*-v\ge-J^{-1}\tilde F$, so no later step overshoots. From any start, the iterates therefore rise to the root once the first step is done; that first step may go down.

For the outer iteration, let $D_i=\sum_kgf_k\psi_{k,i}^2$, written $D$ as a diagonal matrix. As with two nodes, the density error is the exact response to $\delta u$ plus the predicted response to $\delta v-\delta u$:
\begin{equation}
A\,\delta v=Q\left[-\chi\,\delta u-D(\delta v-\delta u)\right]
\ \Longrightarrow\
\delta v=(A+QD)^{-1}Q(D-\chi)\,\delta u .
\end{equation}
A constant shift has $v_{kl}=0$ for $k\ne l$, so $\chi$ acts on it as $D$ does, and the prediction is exact. For a general $v$, completeness of the states gives
\begin{equation}
v^TDv=\sum_kgf_k\sum_lv_{kl}^2=\sum_{kl}g\,\frac{f_k+f_l}{2}\,v_{kl}^2 .
\end{equation}
Compare this with (\ref{chi}). The mean $\bar f_{kl}$ cannot exceed the larger of $f_k,f_l$, hence not $f_k+f_l$ either. Therefore $0\le\chi\le2D$ as quadratic forms. An eigenvalue of the error map with eigenvector $v$ is
\begin{equation}
\mu=\frac{v^TQ(D-\chi)v}{v^T(A+QD)v},\qquad
|v^TQ(D-\chi)v|\le v^TQDv<v^T(A+QD)v .
\end{equation}
So $-1<\mu<1$: the method converges locally without damping. The proof assumes a fixed Fermi level, fixed outer potentials and one in-plane mass. It does not cover a density-dependent exchange potential, a current, or a distant start.

\section{An AlN barrier on GaN}

The example has 3 nm of AlN on 30 nm of GaN at 300 K. Rough typical parameters for AlN and GaN are permittivities 9 and 10, masses $0.30$ and $0.20\,m_0$, an offset of 2 eV and a polarization sheet of $6.0\times10^{13}$ cm$^{-2}$. The band edge is held 3 eV above the Fermi level at the surface and 1 eV above it at the back. The grid spacing is 0.125 nm, and the 30 lowest states are kept in the iteration.

The converged sheet density is $2.70\times10^{13}$ cm$^{-2}$ ($0.270$ nm$^{-2}$), and halving the spacing changes it by less than 0.1\%. The lowest levels are $-0.287$, $-0.027$ and $0.096$ eV; finer grids move them by up to $0.0005$ eV. With $g=0.8355$ eV$^{-1}$nm$^{-2}$, the first holds about $0.8355\times0.287=0.240$ nm$^{-2}$, or 89\% of the electrons.

Their mean position is 1.32 nm inside GaN. Treated as one sheet there, they have $s_1=3/9+1.32/10=0.465$, $s_2=28.68/10=2.868$ and $G=0.400$ nm, so $\lambda\approx18.095\times0.8355\times0.400=6.05$. Diagonalizing the full response gives $\lambda_{\max}=9.8$; the sheet estimate errs in two directions. With its real spread the first subband alone gives only $5.2$. Adding the level shift of the second subband raises this to $9.6$, and adding those of all subbands to $9.7$. Changes of shape add less than 1\%. The mixing threshold is $2/10.8=0.185$, and the best local fraction is $2/11.8=0.169$, with a factor of $0.83$ per step. The predictor-corrector eigenvalues lie between $-0.005$ and $0.084$.

All runs start from a flat $u=1$ eV. Errors are the largest deviation from the potential reached after 40 predictor-corrector steps. The Schrödinger solves needed for an error below $10^{-6}$ eV are:
\begin{center}
\begin{tabular}{lr}
Predictor-corrector & 5\\
Mixing, $\alpha=0.169$ & 67\\
Mixing, $\alpha=0.092$ & 130\\
Mixing, $\alpha=1.1\times$ threshold & not reached in 200
\end{tabular}
\end{center}
The last run still has an error of 0.08 eV. The first five predictor-corrector errors are $1.0\times10^{-2}$, $3.9\times10^{-4}$, $2.0\times10^{-5}$, $1.5\times10^{-6}$ and $1.2\times10^{-7}$ eV. The ratio of successive errors settles at about $0.08$, the largest eigenvalue. The count leaves out the Newton steps, each of which needs one tridiagonal solve and a sum over subbands.

A distant surface plane raises $s_1$ and so harms mixing. With a 9 nm barrier and all else fixed, $\lambda_{\max}$ is 23.5 and the threshold drops to $0.082$, while the predictor-corrector needs 4 solves. The larger $s_1$ alone, with the states of the 3 nm case, gives about 20; the rest comes from the higher density, $0.46$ nm$^{-2}$, which changes the states and fills the higher subbands further. This is a numerical case only, since so thick an AlN layer on GaN would be expected to relax its strain.

\section{What the model leaves out}

Densities of a few $10^{13}$ cm$^{-2}$ are typical of thin AlN barriers on GaN. The surface energy is an uncertain input; it depends on treatment and contact, and 3 eV is probably high for a metal gate. Lowering it by $\delta$ lowers the empty level by $\delta s_2/(s_1+s_2)=0.86\,\delta$. In the sheet model the density then rises by $g\times0.86\,\delta/(1+\lambda)$. For $\delta=0.5$ eV this is $0.05$ nm$^{-2}$, or about a fifth of the density. The estimate is somewhat low: solving the full equations again gives $0.063$ nm$^{-2}$, or 23\%. The polarization sheet matters as well: changing it by 10\% changes the density by about 17\%. The GaN layer is also far thinner than a usual buffer, which is often micrometres thick. With 200 nm of GaN and the same energy at the back, the density is 7\% higher.

Other effects were sized by solving again with one change at a time. One extra AlN monolayer, 0.25 nm, raises the density by 6.7\%. Local-density exchange, $v_x=-(Q/4\pi\varepsilon)(3n_{3D}/\pi)^{1/3}$ with $n_{3D}$ the volume density, adds 3.2\% when frozen at the first solution. A two-band estimate of nonparabolicity multiplies the in-plane density of states by $1+2(1-0.2)^2\times0.264/3.4=1.10$, where 0.264 eV is the mean kinetic energy in the first subband and 3.4 eV the gap of GaN; this adds 1.1\%. Raising the masses across the layers by the same factor as well gives 1.9\%, which is an overestimate, since the mass for that motion grows more slowly with energy. Operation at 500 K adds 0.4\%. Correlation, disorder and buffer charge are not included.

The electrostatic energy falls from $1$ eV at the surface to $-0.86$ eV at the interface, so the mean AlN field is $1.86/3=0.62$ V/nm, or 6.2 MV/cm. That is about half a rough breakdown field of 12 MV/cm. In GaN the field peaks at 5.2 MV/cm at the interface (5.1 averaged over the first grid interval), above a rough bulk breakdown field of 3 MV/cm, but only within about 1 nm of the interface. Over so short a path an electron gains far less than the gap energy. With the parabolic mass, the semiclassical (WKB) tunnelling probability from the first level to the surface is $e^{-25.7}\approx7\times10^{-12}$. Multiplied by an attempt rate $(E_2-E_1)/2\pi\hbar$, it gives some 400 escapes per second for each electron. This is too low for real AlN: near the surface the level lies 3.3 eV below the band edge, more than half the gap of about 6 eV, and there the parabolic mass makes the wave decay too fast. A two-band estimate gives a probability of $2$ to $3\times10^{-9}$ for gaps of 6.2 to 6.0 eV, and about $10^5$ escapes per second. Even that rate broadens the level by only about $10^{-10}$ eV, so the hard wall at the surface is harmless for the levels. Leakage through defects is outside this estimate.
